\section*{Saturation current of a Schottky contact with a 1.0 eV barrier}

\section*{Question}

A metal contact on an n-type wide-gap semiconductor has an effective barrier $\phi=1.0$ eV and an effective Richardson constant $A=24$ A/(cm$^2$ K$^2$). The temperature is $T=300$ K unless stated otherwise. The barrier $\phi$ is the height of the barrier top above the metal Fermi level at zero bias, with image-force lowering already included. The conduction band is parabolic and isotropic, with mass $m$. The elementary charge is $q>0$, and the applied voltage $V$ is positive in forward bias.

For parts (c) to (f) the semiconductor has doping $N=10^{16}$ cm$^{-3}$, relative permittivity 10, mobility $\mu=150$ cm$^2$/(V s) and a drift layer 5 µm thick.

\begin{enumerate}
\item[(a)] Derive the current density carried one way over the barrier top. Identify $A$ and find the mass that it implies.
\item[(b)] Evaluate this current density. How accurately must $kT$ be known? How does the result respond to changes of barrier and temperature?
\item[(c)] Derive the current--voltage law and find the forward voltage at 1 A/cm$^2$.
\item[(d)] Find the field at the contact and the image-force lowering, at zero bias and at 100 V reverse bias.
\item[(e)] Estimate how much tunnelling adds at these two biases. Does the reverse current saturate?
\item[(f)] Compare the model with a real Ga$_2$O$_3$ contact. Include slow transport through the depletion layer and a spread of barrier heights.
\end{enumerate}

\section*{Model answers}

\subsection*{(a) Flux over the barrier}

Suppose that every electron reaching the top with outward velocity crosses, and that none crosses below it. There are $2/h^3$ states per unit volume of space and momentum, the 2 being for spin. At the top, an electron of momentum $\mathbf p$ lies $\phi+p^2/2m$ above the Fermi level, so
\begin{equation}
J_0=q\,\frac{2}{h^3}\int_{p_z>0}d^3p\;\frac{p_z}{m}\,
\frac{1}{e^{(\phi+p^2/2m)/kT}+1}.
\end{equation}
Since $\phi\gg kT$, the 1 in the denominator may be dropped. The integral then factorizes:
\begin{align}
\int dp_x\,dp_y\,e^{-(p_x^2+p_y^2)/2mkT}&=2\pi mkT,\\
\int_0^\infty dp_z\,\frac{p_z}{m}\,e^{-p_z^2/2mkT}&=kT.
\end{align}
Therefore
\begin{equation}
J_0=AT^2e^{-\phi/kT},\qquad A=\frac{4\pi qmk^2}{h^3}.
\end{equation}
The next term of $1/(e^x+1)=e^{-x}-e^{-2x}+\dots$ has the same integral with $T$ replaced by $T/2$, hence a factor $1/4$. The relative correction is $-e^{-\phi/kT}/4$, which is negligible here.

For the free-electron mass $m_0$, $A=120.2$ A/(cm$^2$ K$^2$). The given constant thus implies $m/m_0=24/120.2=0.20$. This reading assumes ideal emission; a measured effective constant can also contain transmission and scattering factors.

\subsection*{(b) The number and its sensitivity}

At 300 K, $kT=0.025852$ eV and $\phi/kT=38.68$. Hence
\begin{align}
AT^2&=24\times300^2=2.16\times10^6\ \text{A/cm}^2,\\
e^{-38.68}&=1.588\times10^{-17},\\
J_0&=3.43\times10^{-11}\ \text{A/cm}^2
=3.43\times10^{-7}\ \text{A/m}^2 .
\end{align}
A contact of 1 mm$^2$, which is $10^{-2}$ cm$^2$, has a saturation current of $3.4\times10^{-13}$ A. Numerical integration of the first equation, with the Fermi function kept, gives the same $J_0$ to the digits shown.

With $AT^2$ held fixed, a small relative error in $kT$ is multiplied by $\phi/kT\approx39$. Rounding $kT$ to 0.026 eV gives $4.27\times10^{-11}$ A/cm$^2$, 25\% too high. Rounding it to 0.025 eV gives $9.2\times10^{-12}$ A/cm$^2$, too low by a factor of 3.7.

A barrier increase of $kT\ln10=59.5$ meV lowers $J_0$ tenfold. Barriers of 0.9 and 1.1 eV give $1.6\times10^{-9}$ and $7.2\times10^{-13}$ A/cm$^2$, so the second digit of the barrier matters more than the third digit of $J_0$.

For temperature, with $\phi$ and $A$ fixed, $\ln J_0=\ln A+2\ln T-\phi/kT$ gives
\begin{equation}
\frac{d\ln J_0}{dT}=\frac1T\left(2+\frac{\phi}{kT}\right)
=\frac{40.68}{300\ \text{K}}=0.136\ \text{K}^{-1}.
\end{equation}
This slope is local and falls as $T$ rises. At 500 K the full formula gives $5.0\times10^{-4}$ A/cm$^2$, about $1.5\times10^7$ times the 300 K value.

\subsection*{(c) The diode law}

At zero bias the net current vanishes, so the metal sends back the same $J_0$. In this model its barrier, and hence its flux, does not depend on $V$. A forward voltage raises the semiconductor Fermi level by $qV$, so electrons from that side face $\phi-qV$. Their flux is $J_0e^{qV/kT}$, provided that $\phi-qV\gg kT$. The difference is
\begin{equation}
J=J_0\left(e^{qV/kT}-1\right),\qquad
V=\frac{kT}{q}\ln\left(1+\frac{J}{J_0}\right).
\end{equation}
At $J=1$ A/cm$^2$, $V=0.025852\times24.10=0.623$ V. The remaining barrier is 0.377 eV, still about $15\,kT$. The resistance of the whole drift layer is its thickness divided by $qN\mu$, or 2.1 m$\Omega$ cm$^2$; it adds about 2 mV.

For reverse bias of several $kT/q$, the law gives $J\to-J_0$. This is the sense in which $J_0$ is a saturation current.

\subsection*{(d) Contact field and image force}

Integrating the Boltzmann factor over momentum gives the effective density of states,
\begin{equation}
N_c=2\left(\frac{2\pi mkT}{h^2}\right)^{3/2}
=2.24\times10^{18}\ \text{cm}^{-3}.
\end{equation}
As $N/N_c=0.0045$, the bulk is nondegenerate, and its band edge lies $kT\ln(N_c/N)=0.140$ eV above its Fermi level. The zero-bias band bending is therefore $V_b=1.0-0.140=0.860$ V. At 100 V reverse it is 100.86 V. Strictly, the field follows from the barrier before image-force lowering. Adding the 28 meV found below would raise the zero-bias field by less than 2\%, which is neglected here.

Let $\psi$ be the local band bending in volts. The donors contribute charge $qN$ and the electrons $-qNe^{-q\psi/kT}$, so Poisson's equation reads $\psi''=(qN/\varepsilon)(1-e^{-q\psi/kT})$. Multiply by $2\psi'$ and integrate from the bulk, where $\psi=\psi'=0$:
\begin{equation}
F^2=\frac{2qN}{\varepsilon}\left[V_b-\frac{kT}{q}
\left(1-e^{-qV_b/kT}\right)\right].
\end{equation}
This gives $F=0.055$ MV/cm at zero bias and 0.60 MV/cm at 100 V reverse. In reverse bias the electrons are not in equilibrium, but their term is only of order $kT/q$ beside 100 V.

An electron at distance $x$ from the metal has energy $-q^2/(16\pi\varepsilon x)-qFx$ relative to the unlowered top. Setting the derivative to zero gives $x_m=\sqrt{q/(16\pi\varepsilon F)}$. The two terms are then equal, and the top is lowered by
\begin{equation}
\Delta\phi=2qFx_m=q\sqrt{\frac{qF}{4\pi\varepsilon}} .
\end{equation}
The lowering is 28 meV at zero bias and 93 meV at 100 V. The first value is already inside $\phi$. If 1.0 eV had meant the unlowered barrier, $J_0$ would be 3.0 times larger. The additional 65 meV at 100 V multiplies the reverse current by 12.4.

\subsection*{(e) Tunnelling}

Measure $y$ from the depletion edge, and neglect the electron charge and the image force. The band edge is then $ay^2$ above its bulk value, with $a=q^2N/2\varepsilon$. Consider an electron at depth $u$ below the top. Its turning point is $y_1$ and the contact is at $y_2$, where $ay_1^2=qV_b-u$ and $ay_2^2=qV_b$. The WKB transmission is $e^{-S}$, with
\begin{align}
S&=\frac{2\sqrt{2ma}}{\hbar}\int_{y_1}^{y_2}\sqrt{y^2-y_1^2}\,dy\\
&=\frac{\sqrt{2ma}}{\hbar}\left[y_2\sqrt{y_2^2-y_1^2}
-y_1^2\,\mathrm{arcosh}\frac{y_2}{y_1}\right].
\end{align}
Put $r=\sqrt{u/qV_b}$. Then $y_2^2-y_1^2=r^2y_2^2$, $y_1^2=(1-r^2)y_2^2$, and the inverse hyperbolic cosine equals $\mathrm{artanh}\,r$. Thus
\begin{equation}
S=\frac{qV_b}{E_{00}}\left[r-(1-r^2)\,\mathrm{artanh}\,r\right],
\qquad E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\varepsilon}}=1.31\ \text{meV}.
\end{equation}
Integrating the Fermi function over transverse momentum gives a supply proportional to $\ln(1+e^{(u-\phi)/kT})$. Relative to emission over the top, the total flux from the metal is
\begin{equation}
g=1+\frac{e^{\phi/kT}}{kT}\int_0 du\,
\ln\left(1+e^{(u-\phi)/kT}\right)e^{-S(u)} .
\end{equation}
At zero bias the integral stops at $u=qV_b$, below which the bulk has no band states. At 100 V it is cut at 1.5 eV. Numerical integration gives $g=1.8$ and $g\approx320$ respectively.

The large value can be understood from small $r$, where the bracket in $S$ is $2r^3/3$. For $\phi-u\gg kT$ the integrand varies as $e^{u/kT-S}$, and its exponent is greatest at
\begin{equation}
u_*=\frac{E_{00}^2\,qV_b}{(kT)^2}=0.26\ \text{eV}.
\end{equation}
There the exponent is $u_*/3kT=3.4$ and its second derivative is $-1/(2u_*kT)$. The Gaussian approximation gives $g-1\approx\sqrt{4\pi u_*/kT}\,e^{u_*/3kT}\approx320$, in agreement with the integral. Most of the current thus enters well below the top.

The zero-bias value is less secure. Already at $u=kT$ one finds $S\approx2.3$, so the added flux comes from a narrow range near the top, where WKB with unit transmission at the top is unreliable. Reflection of electrons that arrive above the top, left out here, works the other way and can be as large. The value 1.8 therefore settles neither the size nor the sign of the correction at zero bias.

The large factor at 100 V, by contrast, means that the reverse current does not saturate at $J_0$ in this extended model. The value 320 is itself a rough estimate: it places a sharp top at $\phi$, whereas a barrier without image force stands 28 meV higher and image rounding then thins it. The image and tunnelling factors must not be multiplied. The factor 12.4 applies to electrons that pass over the lowered top, while most of the flux tunnels well below it, so the product would greatly overstate the current.

\subsection*{(f) A real Ga$_2$O$_3$ contact}

The chosen doping, permittivity and mobility are roughly those of a lightly doped Ga$_2$O$_3$ drift layer, and a barrier near 1 eV is plausible for a metal on it. The implied mass of 0.20 is low beside a rough Ga$_2$O$_3$ value of 0.28. With that mass and the same barrier, $A=33.65$ A/(cm$^2$ K$^2$) and $J_0=4.8\times10^{-11}$ A/cm$^2$, 40\% higher. The heavier mass also weakens tunnelling: $E_{00}^2$ varies as $1/m$, so the Gaussian estimate of $g$ at 100 V falls from about 320 to about 100. The 100 V field is about 8\% of a rough breakdown field of 8 MV/cm, and the 3.3 µm depletion width fits in the layer. The image-force lowering is less certain. An electron crosses the distance $x_m$ in a few tens of femtoseconds or less, too fast for the polar lattice to respond fully, so the lowering at a given field can be larger than the static permittivity gives. Real contacts depart from the assumption of one uniform barrier, and the spread treated below shows how strongly that can count.

\textbf{Transport to the top.} Let $n_s$ be the electron density at the top and $n_0=N_ce^{-\phi/kT}$ its equilibrium value. Emission gives $J=qv_R(n_s-n_0)$, where $v_R=J_0/(qn_0)=6.0\times10^6$ cm/s. Drift and diffusion through the layer give $J=qv_D(n_0e^{qV/kT}-n_s)$. To find $v_D$, let $x$ run inward from the contact, $E_c$ be the band edge and $E_n$ the electron quasi-Fermi level. The forward current, carried by electrons moving towards the metal, is
\begin{equation}
J=\mu n\frac{dE_n}{dx}
=\mu kT N_c e^{-E_c/kT}\frac{d}{dx}e^{E_n/kT}.
\end{equation}
Multiplying by $e^{[E_c(x)-E_c(0)]/kT}$ and integrating at constant $J$ gives the stated form, with
\begin{equation}
v_D=\frac{\mu kT/q}{\int e^{[E_c(x)-E_c(0)]/kT}dx}\approx\mu F,
\end{equation}
where the last step lets $E_c$ fall as $-qFx$ from the contact and so neglects the image-force rounding of the top. In this approximation, at zero bias $v_D=8.2\times10^6$ cm/s. Dividing the two current laws by $v_R$ and $v_D$ and adding them eliminates $n_s$:
\begin{equation}
J=\frac{J_0}{1+v_R/v_D}\left(e^{qV/kT}-1\right).
\end{equation}
The factor $1/(1+v_R/v_D)$ is 0.58 at zero bias. It falls to about 0.4 at 0.623 V forward, because the contact field is then smaller. Image rounding flattens the barrier top and so lengthens the integral in $v_D$; including it lowers the two factors to about 0.5 and 0.3. All these values are rough: the mean free path, $\mu m/q$ times the mean speed $4v_R$, is about 4 nm, close to the length $kT/qF=4.7$ nm over which the band falls by $kT$ at zero bias, whereas drift and diffusion require it to be much shorter. The factor applies if $A$ is the ideal constant; a measured effective $A$ may already contain it. In forward bias the weaker field also reduces the image-force lowering, by about 8 meV at 0.623 V. This raises the barrier and lowers the current by about a further quarter, an effect that the fixed barrier of part (c) leaves out.

\textbf{Barrier spread.} Suppose that independent patches have barriers $\phi+\delta$, with $\delta$ Gaussian of standard deviation $s$. Completing the square,
\begin{equation}
-\frac{\delta}{kT}-\frac{\delta^2}{2s^2}
=-\frac{(\delta+s^2/kT)^2}{2s^2}+\frac{s^2}{2(kT)^2},
\end{equation}
so the mean current is $J_0e^{s^2/2(kT)^2}$. An illustrative $s=50$ meV raises it 6.5 times, since low patches gain more than high patches lose. Patches act independently only if they are wide compared with the depletion width, here about 0.3 µm at zero bias; narrower low patches are partly pinched off by their surroundings and gain less. If $\phi$ was itself extracted from the total current, this increase is already included in it.

The numerical output below lists most of the values used in these answers; the others follow from them by the formulas given.

\section*{Computed results}
\begin{verbatim}
Barrier: 1 eV
Effective Richardson constant: 24 A/(cm^2 K^2)
Temperature: 300 K
kT: 0.025852 eV
Barrier / kT: 38.6817
exp(-barrier/kT): 1.588e-17
A T^2: 2.16e+06 A/cm^2
J0 from formula: 3.429e-11 A/cm^2
J0 from momentum quadrature: 3.429e-11 A/cm^2
J0 converted: 3.429e-07 A/m^2
Saturation current of 1 mm^2: 3.429e-13 A
J0 if kT is rounded to 0.026 eV: 4.274e-11 A/cm^2
J0 if kT is rounded to 0.025 eV: 9.176e-12 A/cm^2
Free-electron Richardson constant: 120.2 A/(cm^2 K^2)
Mass implied by A: 0.1997 electron masses
Density of states Nc: 2.24e+18 cm^-3
Quarter mean speed vR: 6.02e+06 cm/s
Forward current density chosen: 1 A/cm^2
Ideal forward voltage there: 0.6229 V
Relative change of J0 per kelvin: 13.56 %/K
Barrier change per decade: 59.53 meV
J0 for barrier 0.9 eV: 1.641e-09 A/cm^2
J0 for barrier 1.1 eV: 7.166e-13 A/cm^2
J0 at 500 K, same barrier: 0.0004996 A/cm^2
Rough Ga2O3 mass: 0.28 electron masses
A for that mass: 33.65 A/(cm^2 K^2)
J0 for that mass: 4.808e-11 A/cm^2
Relative permittivity: 10
Doping: 1e+16 cm^-3
Mobility: 150 cm^2/(V s)
Doping / Nc (degeneracy measure): 0.004465
Band bending at zero bias: 0.8601 V
Reverse bias chosen: 100 V
Depletion width, zero bias: 308.3 nm
Depletion width, reverse bias: 3339 nm
Contact field, zero bias: 0.05495 MV/cm
Contact field, reverse bias: 0.6041 MV/cm
Rough breakdown field: 8 MV/cm
Reverse field / breakdown field: 0.07551
Image lowering, zero bias: 28.13 meV
Image lowering, reverse bias: 93.27 meV
J0 factor if lowering not in barrier: 2.969
Added image factor at reverse bias: 12.42
Tunnelling energy E00: 1.314 meV
WKB tunnelling factor, zero bias: 1.81
WKB tunnelling factor, reverse bias: 319
Drift speed vD at zero bias: 8.242e+06 cm/s
Diffusion factor on J0: 0.578
Barrier spread chosen: 50 meV
J0 factor from spread: 6.491
Drift-layer thickness: 5 um
Series resistance of layer: 2.081 mohm cm^2
Series drop at chosen current: 2.081 mV
\end{verbatim}
